# Why a proton can depassivate Si-H without an extra electron

## The charge to give the calculation

Anyone who sets up a cluster or a periodic cell to study a proton attacking a passivated silicon dangling bond must first choose the total charge. One choice is a cell of charge $+1$, with the bond, its surroundings and a bare hydrogen nucleus added. The other is a neutral cell, in which the added hydrogen comes with an electron. The two cells describe different reactions and end in different defects. If the proton needed an extra electron, beyond those of the bond and its surroundings, in order to break the bond, the charged cell would leave out an essential reactant. It does not, and the reason is a count of two electrons.

Write D for the dangling orbital on an interface silicon atom that has three silicon neighbours. $\mathrm{D^+}$, $\mathrm{D^0}$ and $\mathrm{D^-}$ have zero, one and two electrons in that orbital. The reaction is

$$\text{Si-H}+\mathrm{H^+}\rightarrow \mathrm{D^+}+\mathrm{H_2}. \tag{1}$$

Charges are in units of the elementary charge $e$. Reaction energies are products minus reactants, so a positive value means uphill. They are electronic energies, without zero-point motion.

## First contribution: the count

The Si-H bond holds two electrons, one contributed by silicon and one by hydrogen. The proton brings none. Let $n_H$ electrons end on the pair of hydrogen nuclei and $n_D$ in the dangling orbital. Since no electron enters or leaves,

$$n_H+n_D=2+0=2. \tag{2}$$

Two hydrogen nuclei have charge $+2$. The silicon atom with its three back bonds is neutral when its dangling orbital has one electron. The product charges are therefore

$$q_H=2-n_H,\qquad q_D=1-n_D,$$

and their sum is

$$q_H+q_D=3-(n_H+n_D)=+1. \tag{3}$$

Neutral $\mathrm{H_2}$ has $q_H=0$, so $n_H=2$. Equation (2) then gives $n_D=0$, and $q_D=+1$. Both electrons needed for the new H-H bond come from the old Si-H bond. The dangling orbital is left empty, and the positive charge that arrived on the proton stays behind on silicon.

The same count covers other forms of hydrogen. A hydrogen species of charge $z$ brings $1-z$ electrons. If neutral $\mathrm{H_2}$ leaves with two,

$$n_D=2+(1-z)-2=1-z,\qquad q_D=1-n_D=z. \tag{4}$$

The dangling bond inherits the charge of the attacking hydrogen. A proton leaves $\mathrm{D^+}$, a neutral atom leaves $\mathrm{D^0}$, and a hydride ion leaves $\mathrm{D^-}$. The neutral product has an unpaired electron in the dangling orbital; $\mathrm{D^+}$ has no electron there and hence no spin from that orbital.

This argument assumes that the bond breaks and that neutral $\mathrm{H_2}$ forms. Equation (3) fixes the sum of the charges, not their division. The division is a matter of energy.

## Second contribution: which fragment keeps the electrons

Equation (2) allows three whole-number divisions between well-separated fragments:

- $n_H=2$: $\mathrm{H_2}+\mathrm{D^+}$;
- $n_H=1$: $\mathrm{H_2^+}+\mathrm{D^0}$;
- $n_H=0$: $2\mathrm{H^+}+\mathrm{D^-}$.

The second lies above the first by

$$\begin{aligned}
\Delta_1&=[E(\mathrm{H_2^+})+E(\mathrm{D^0})]-[E(\mathrm{H_2})+E(\mathrm{D^+})]\\
&=[E(\mathrm{H_2^+})-E(\mathrm{H_2})]-[E(\mathrm{D^+})-E(\mathrm{D^0})]\\
&=I(\mathrm{H_2})-I(\mathrm{D}),
\end{aligned}\tag{5}$$

where $I$ is an ionization energy. The terms were regrouped so that each bracket contains a single fragment. If $I(\mathrm{H_2})>I(\mathrm{D})$, the missing electron is missing from silicon.

The smallest model of D is the silyl group $\mathrm{SiH_3}$. Its energies were computed by Hartree-Fock theory with second-order perturbation theory (MP2) for electron correlation. The molecules have fixed round bond lengths, with planar $\mathrm{SiH_3^+}$ and pyramidal $\mathrm{SiH_3}$ and $\mathrm{SiH_3^-}$. The result is

$$\Delta_1=15.22-7.87=7.35\ \text{eV}.$$

Hartree-Fock theory alone gives 6.86 eV, so correlation at this level changes the gap by 0.5 eV and leaves its sign alone. Coupled-cluster theory, a more complete treatment of correlation, used with a larger basis and slightly adjusted geometries, raises $I(\mathrm{H_2})$ by 0.3 eV and $I(\mathrm{D})$ by 0.15 eV. The gap becomes about 7.5 eV. A larger basis on all atoms, with diffuse functions, raises $I(\mathrm{D})$ by 0.06 eV, mostly through the better description of the hydrogen atoms. The third division, with two bare protons, lies about 23 eV above the first: the basis used here gives 23.24 eV, and the larger basis with diffuse functions lowers this by 0.2 eV.

An interface silicon atom has silicon neighbours, not hydrogen neighbours. Replacing one hydrogen of the silyl group by $\mathrm{SiH_3}$ gives $\Delta_1=7.10$ eV in Hartree-Fock theory. This value and the 6.86 eV above use different basis sets on the silicon fragment, so their small difference should not be read closely. One back bond does not bring the gap anywhere near zero. With three $\mathrm{SiH_3}$ neighbours the same kind of calculation gives 7.4 eV. These gaps are for a free $\mathrm{H_2^+}$. An oxygen host that can hold the proton offers a cheaper way to leave the charge with hydrogen, as shown below.

The electron density shows the same division. Place planar $\mathrm{SiH_3}$ and $\mathrm{H_2}$ 0.8 nm apart and integrate the density on each side of a plane 0.5 nm from the silicon atom. For total charge $+1$ the silyl side has 16.000 electrons and the $\mathrm{H_2}$ side 2.000. The nuclei of the silyl group carry $14+3=17$ charges, so its net charge is $17-16=+1$. For total charge zero the counts are 17.000 and 2.000. The electron that separates the two calculations is on the silyl side.

It also sits in the expected orbital. At the same planar geometry, the lowest empty orbital of $\mathrm{SiH_3^+}$ and the singly occupied orbital of $\mathrm{SiH_3}$ overlap by 0.999 in magnitude, where 1 would mean identical orbitals. Removing an electron from $\mathrm{D^0}$ therefore empties the dangling orbital, in this molecule and at the Hartree-Fock level.

## Third contribution: the energy carried by the charge

For silane and a bare proton the computed energy of reaction (1) is $-6.10$ eV with the large basis on all atoms. Most of it has little to do with exchanging a Si-H bond for an H-H bond. To separate the parts, compare with the attack of a neutral atom,

$$\text{Si-H}+\mathrm{H^0}\rightarrow\mathrm{D^0}+\mathrm{H_2},\qquad \Delta E_0 .$$

Reaction (1) can be reached by a closed cycle. First give the proton an electron, which releases the ionization energy of atomic hydrogen. For a fixed nucleus, as in the other electronic energies, this is exactly half a hartree in non-relativistic theory, $I(\mathrm{H})=13.61$ eV. Then let the neutral atom react. Finally remove an electron from $\mathrm{D^0}$, which costs $I(\mathrm{D})$. The borrowed electron has been returned, and the sum is

$$\Delta E_{\text{bare}}=\Delta E_0+I(\mathrm{D})-I(\mathrm{H}). \tag{6}$$

The cycle is bookkeeping between end states, not a mechanism. To use it consistently, take the silane energy computed with the same basis as $I(\mathrm{D})$, which is $-6.15$ eV:

$$\Delta E_0=-6.15-7.87+13.61=-0.41\ \text{eV}.$$

The exchange of bonds thus contributes about $-0.4$ eV. The remaining $7.87-13.61=-5.74$ eV comes from moving the positive charge from a bare hydrogen nucleus to a silyl group, which holds it at much lower cost. With coupled-cluster energies the two parts are $-0.5$ to $-0.6$ eV, depending on the geometries, and about $-5.6$ eV, and their sum hardly changes.

A bare proton in vacuum is a poor model of a proton in $\mathrm{SiO_2}$. The large negative energy is a property of the chosen reactant and must not be carried over to a device.

## Fourth contribution: the oxygen that holds the proton

In the oxide a proton binds to a lone pair of an oxygen atom. Call the oxygen host X. The reaction becomes

$$\text{Si-H}+\mathrm{XH^+}\rightarrow\mathrm{D^+}+\mathrm{H_2}+\mathrm{X}. \tag{7}$$

Two more electrons now take part: the lone pair that forms the O-H bond. Before the reaction there are two electrons in Si-H and two in O-H. Afterwards there are two in $\mathrm{H_2}$, two back in the lone pair of X, and none in D. Both totals are four. The oxygen lends a pair and keeps it, so the charge of the dangling bond is again $+1$.

The energy does change. Reaction (7) is the sum of $\mathrm{XH^+}\rightarrow\mathrm{X}+\mathrm{H^+}$, which costs the proton affinity $A$ of the host, and reaction (1):

$$\Delta E_{\text{host}}=\Delta E_{\text{bare}}+A. \tag{8}$$

Water serves here as the smallest oxygen host. Its computed affinity is 7.46 eV with the large basis and 7.35 eV when diffuse functions are added, a shift of $-0.11$ eV. With the second value,

$$\Delta E_{\text{host}}=-6.10+7.35=+1.25\ \text{eV}$$

for silane. Binding to oxygen cancels the whole gain of the bare proton and makes this model reaction uphill, as long as the three products are taken as separated. If the freed lone pair can reach the empty orbital, it binds there: $\mathrm{SiH_3^+}$ and water gain about 2.6 eV by forming a Si-O bond (MP2, large basis, assumed geometry), which would turn the model reaction downhill. The product is then a positively charged Si-O complex and no longer a dangling bond. Everything below assumes that the geometry of the site keeps oxygen away from D. Coupled-cluster energies raise the result by about 0.1 eV. A bridging oxygen in the oxide has a different affinity, which was not computed. By equation (8), any difference enters the reaction energy one for one.

The host also allows another division of the charge. It can keep the proton while the Si-H bond breaks into two neutral parts, which gives $\mathrm{XH^+}+\mathrm{H^0}+\mathrm{D^0}$. With water as host and the silyl group as D, this lies 2.7 eV above the products of reaction (7), in MP2 with the large basis and diffuse functions on all atoms, and 2.8 eV with coupled-cluster energies. The gap is much smaller than the 7.35 eV for a free $\mathrm{H_2^+}$, but $\mathrm{D^+}+\mathrm{H_2}$ is still lower. A host with a larger proton affinity would narrow the gap by the difference in affinity.

## Fifth contribution: back bonds, lattice and polarization

**Silicon back bonds.** Disilane has one of the three silicon neighbours of the interface atom. With the large basis on the reacting atoms, its bare-proton energy is $-6.57$ eV, against $-6.15$ eV for silane. One back bond thus lowers the energy by 0.42 eV. Enlarging the basis on the reacting atoms shifts the disilane value by 0.03 eV. The reaction energy with water as host becomes

$$-6.57+7.35\approx+0.79\ \text{eV},$$

where the last digit comes from the unrounded values. The large basis on all atoms, as used for the silane value of $+1.25$ eV, raises both disilane numbers by 0.05 eV and leaves the 0.42 eV unchanged. The other two back bonds act less strongly. For a silicon atom with three $\mathrm{SiH_3}$ neighbours, MP2 with a small basis (def2-SVP on silicon, 6-31G on hydrogen) lowers the energy by a further 0.47 eV, not by $2(0.42)=0.84$ eV. With water as host the result would then be about $0.79-0.47\approx0.3$ eV, before the lattice and polarization are counted.

**Lattice constraint.** The values above let $\mathrm{D^+}$ become planar. A silicon atom tied to a crystal cannot move freely. Holding the disilane cation at tetrahedral angles, with its bond lengths unchanged, costs $+0.80$ eV relative to the planar form. A real site relaxes partly, so full planarity and full rigidity are two model cases for this term.

**Dielectric polarization.** The molecules stand in vacuum, whereas the ions of the device polarize their surroundings. Represent an ion by a charged sphere of radius $a$ in a medium of relative permittivity $\varepsilon$. Outside the sphere the field is $F=e/(4\pi\varepsilon_0\varepsilon r^2)$, and the field energy is

$$U=\int_a^\infty \frac{\varepsilon_0\varepsilon F^2}{2}\,4\pi r^2\,dr
=\frac{e^2}{8\pi\varepsilon_0\varepsilon}\int_a^\infty\frac{dr}{r^2}
=\frac{e^2}{8\pi\varepsilon_0\varepsilon a}. \tag{9}$$

Now centre the sphere on a flat boundary between oxide and silicon. A radial field with the same strength in both halves is continuous along the boundary and has no component across it, so it meets the boundary conditions. Gauss's law gives

$$2\pi r^2\varepsilon_0(\varepsilon_{\text{ox}}+\varepsilon_{\text{Si}})F=e.$$

This is the field of a uniform medium with the mean permittivity $(3.9+11.7)/2=7.8$. The energy is the sum of the two half-space integrals, and it also takes the form (9) with that mean.

For $a=0.3$ nm, $e^2/(8\pi\varepsilon_0a)=2.40$ eV. Moving the charge from the oxide to the boundary changes the energy by

$$\frac{2.40}{7.8}-\frac{2.40}{3.9}=0.31-0.62=-0.31\ \text{eV}.$$

For equal radii, polarization favours $\mathrm{D^+}$ at the interface. The sign depends on that assumption. The molecular energies refer to vacuum, so the full correction compares what each ion gains on going from vacuum into its surroundings, and a smaller ion gains more. With a radius of 0.25 nm for the ion that holds the proton and 0.3 nm for $\mathrm{D^+}$, the correction is $+0.05$ eV instead of $-0.31$ eV. The estimate also takes a proton that starts deep in the oxide. A proton already near silicon has collected part of the energy gained by approaching it.

**The balance.** For disilane with water as host, treat the corrections as additive and keep the equal radii. The planar ion with polarization gives $0.79-0.31\approx0.5$ eV. The rigid pyramidal ion gives $0.79+0.80-0.31\approx1.3$ eV. The two missing back bonds would lower the first value by about 0.5 eV, to roughly zero. The second value would fall a little more, to about 0.7 eV, because holding an ion with three $\mathrm{SiH_3}$ neighbours pyramidal costs 0.66 eV in the small basis instead of 0.80 eV. The affinity of a bridging oxygen in the oxide would shift both values further by its difference from that of water; the disiloxane estimate below would raise them by 0.6 to 0.8 eV. The models do not decide whether reaction (7) runs uphill or downhill at a real interface, and no barrier was computed, so they give no rate.

The corrections estimated here reach about 0.8 eV, enough to matter for the sign of the reaction energy, while leaving the charge with hydrogen costs 2.7 eV more in the silyl model with water as host. Some corrections reduce this gap too. Holding the silyl cation rigid takes away about 0.9 eV. A host like disiloxane, whose oxygen bridges two silicon atoms, takes away 0.6 to 0.8 eV more, because it binds the proton more strongly than water by that amount (MP2 with assumed geometries; the range comes from the choice of basis and geometry). About 1 eV would still remain. Polarization widens this by 0.3 eV for equal radii and narrows it by 0.6 eV if the ion that holds the proton has a radius of only 0.2 nm, so the gap stays positive in these cases. That the charge goes to silicon and does not stay with hydrogen is therefore better determined than the sign of the reaction energy. Whether it stays in the dangling orbital or moves into the silicon bands is a separate question, which depends on the defect levels discussed below.

## What the gate voltage sees

Reaction (1) moves a charge but does not remove it. Take an oxide of thickness $t$ with $N$ positive charges per area in a sheet at distance $x$ from silicon. At flat band the field at the silicon surface is zero. Let $s$ be the distance from silicon into the oxide. Gauss's law gives

$$F(s)=0\ \ (s<x),\qquad F(s)=\frac{eN}{\varepsilon_{\text{ox}}\varepsilon_0}\ \ (s>x),$$

with the field pointing towards the gate. The potential falls along the field, so the flat-band voltage shifts by

$$\Delta V=-\int_0^tF\,ds=-\frac{eN(t-x)}{\varepsilon_{\text{ox}}\varepsilon_0}. \tag{10}$$

Take $t=10$ nm and $N=5\times10^{11}\ \text{cm}^{-2}$. For $x=0$,

$$\Delta V=-\frac{(1.602\times10^{-19})(5\times10^{15})(10^{-8})}{3.9\,(8.854\times10^{-12})}\ \text{V}=-0.232\ \text{V}.$$

Protons waiting 0.3 nm from silicon give $9.7/10$ of this, or $-0.225$ V. With $N$ fixed, the reaction changes the shift by $-7$ mV, about 3% of the total. A flat-band measurement would hardly register the step that creates the defects, provided that the new dangling bonds are still positive. At flat band the doping sets the Fermi level. With the defect levels used in the next section, the condition holds in equilibrium for p-type silicon doped at $10^{17}\ \text{cm}^{-3}$. In n-type silicon with the same doping the dangling bonds would become negative, and the shift would change sign.

The opposite limit is $x=t$. Protons next to the gate give no shift, and bringing them to the interface produces nearly the full 0.23 V. In this model the voltage follows the transport of the protons far more than their reaction.

## Where an extra electron does enter

Silicon can supply an electron after the bond has broken. Let $\epsilon_1$ be the $(+/0)$ level and $\epsilon_2$ the $(0/-)$ level, measured from the valence band edge like the Fermi level $E_F$. Relative to $\mathrm{D^+}$, the state $\mathrm{D^0}$ has energy $\epsilon_1$ and $\mathrm{D^-}$ has energy $\epsilon_1+\epsilon_2$. Each electron taken from silicon contributes $-E_F$, and $\mathrm{D^0}$ has two spin states. The equilibrium weights are

$$w_+=1,\quad w_0=2e^{-(\epsilon_1-E_F)/kT},\quad w_-=e^{-(\epsilon_1+\epsilon_2-2E_F)/kT}. \tag{11}$$

The positive and neutral states are equally probable when $w_0=1$. Taking the logarithm gives $E_F=\epsilon_1-kT\ln2$. With the rough values $\epsilon_1=0.30$ eV and $\epsilon_2=0.85$ eV, and $kT=0.0259$ eV at 300 K, this is 0.28 eV. Three positions of the Fermi level show the regimes:

- At $E_F=0.10$ eV, $w_0=2e^{-0.20/0.0259}\approx9\times10^{-4}$. The dangling bond stays positive.
- At $E_F=0.56$ eV, near midgap, the share of $\mathrm{D^+}$ is $2\times10^{-5}$. The dangling bond has captured one electron and is neutral.
- At $E_F=1.00$ eV, the share of $\mathrm{D^-}$ is 0.994. The dangling bond has captured two.

At midgap the complete change is therefore

$$\text{Si-H}+\mathrm{H^+}+e^-\rightarrow\mathrm{D^0}+\mathrm{H_2}.$$

The electron appears in this sum because it neutralizes the defect, not because it was needed to break the bond. With it, the contribution of these defects to the voltage shift disappears. Equilibrium statistics do not say how long the capture takes. If the proton captures an electron before it reaches the bond, equation (4) with $z=0$ gives $\mathrm{D^0}$ directly. The final charge state alone cannot distinguish the two orders of events.

The levels also settle the choice of cell charge. In a cell of charge $+1$ one electron is missing, and its absence costs least in the highest occupied level. Since $\epsilon_1$ lies 0.30 eV above the valence band edge, an empty dangling orbital is cheaper than a hole at that edge by 0.30 eV. The charged cell therefore represents reaction (1), if its computed levels keep this order. A neutral cell contains the additional electron and leads to $\mathrm{D^0}$ when that electron reaches the defect.

## Model and device

The 10 nm oxide is thick for a modern logic gate; such thicknesses belong to older or higher-voltage devices. The density $5\times10^{11}\ \text{cm}^{-2}$ stands for substantial interface damage, and both dangling-bond levels are rough typical values. In a 2 nm oxide, equation (10) would reduce the full shift to 0.046 V for the same $N$, and tunnelling through the oxide, absent here, would matter. Real interfaces also break the assumption of one sharp level per charge state, because local strain and disorder spread the levels. Raising $\epsilon_1$ by 0.1 eV multiplies the ratio of $\mathrm{D^+}$ to $\mathrm{D^0}$ by $e^{0.1/0.0259}\approx48$. At midgap the positive share rises from $2\times10^{-5}$ to about $10^{-3}$, and the defect is still neutral. At a Fermi level near 0.28 eV the same spread would leave some dangling bonds positive and others neutral.

The numerical output below collects the computed energies and populations, except the values for three back bonds, the 2.7 eV for a proton that stays on water, the effect of the larger basis with diffuse functions on the silyl energies, the coupled-cluster values, the affinity of disiloxane, the binding of water to the silyl cation, the cost of holding the silyl cation pyramidal, the disilane value with the large basis on all atoms, and the charge states at flat band.

## Computed values

```
ELECTRON COUNTS, silyl and H2 0.8 nm apart
total charge +1: silyl side 16.000, H2 side 2.000
total charge  0: silyl side 17.000, H2 side 2.000
silyl charge in the +1 case: +1.000 e
overlap, empty orbital of D+ with D0 orbital: 0.999
DIVISIONS OF CHARGE, SiH3 as D, relative to H2 + D+
ionization energy of H2:   15.22 eV (MP2)
ionization energy of SiH3: 7.87 eV (MP2)
H2+ + D0:  7.35 eV (MP2), 6.86 eV (HF)
2H+ + D-:  23.24 eV (MP2)
H2+ + D0 with D = SiH2(SiH3): 7.10 eV (HF)
REACTION ENERGY, bare proton (MP2)
silane, small basis:             -6.14 eV
silane, large on active atoms:   -6.15 eV
silane, large on all atoms:      -6.10 eV
disilane, small basis:           -6.53 eV
disilane, large on active atoms: -6.57 eV
basis shift for disilane: -0.03 eV
effect of one Si back bond: -0.42 eV
PROTON HELD BY OXYGEN (water, MP2)
proton affinity, large basis:     7.46 eV
proton affinity, diffuse added:   7.35 eV
basis shift of the affinity: -0.11 eV
net reaction energy, silane:      +1.25 eV
net reaction energy, disilane:    +0.79 eV
EFFECTS LEFT OUT OF THE NET ENERGY
disilane D+ held pyramidal: +0.80 eV
polarization, ion radius 0.3 nm: -0.31 eV
permittivities: oxide 3.9, Si 11.7, mean 7.8
LATER ELECTRON EXCHANGE WITH SILICON
T = 300 K, kT = 0.0259 eV
levels (+/0) 0.30 eV, (0/-) 0.85 eV above Ev
EF = 0.10 eV: D+ 9.99e-01, D0 8.73e-04, D- 1.10e-16
EF = 0.56 eV: D+ 2.14e-05, D0 1.00e+00, D- 6.72e-06
EF = 1.00 eV: D+ 5.22e-15, D0 6.01e-03, D- 9.94e-01
FLAT-BAND SHIFT
oxide 10 nm, N = 5.0e+11 cm^-2
protons 0.3 nm from Si: -0.2250 V
D+ at the interface:     -0.2320 V
change by the reaction:  -7.0 mV
```
